# A floating metallic node loses one quantum of heat conductance: verification in Python

```python
"""
Heat Coulomb blockade of one ballistic channel.

Result under test: a floating metallic node (capacitance C, temperature Tn)
joined by N ballistic chiral channels to reservoirs at T0 loses the heat
  J = int_0^inf dw/(2 pi) hbar w [N - 1/(1+(w tau)^2)] [n(w,Tn) - n(w,T0)],
tau = R_K C/N, R_K = h/e^2, n = Bose function. For k T << hbar/tau this is
(N-1) pi^2 k^2 (Tn^2-T0^2)/(6h): one heat quantum is missing, while the dc
conductance (e^2/h) NL NR/N does not depend on C.

Dimensionless symbols: x = w tau, theta = k T tau/hbar; powers are in units
of hbar/(2 pi tau^2), in which a free channel carries pi^2 theta^2/6.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import digamma, expit

PI = np.pi


# ---------- derived formulas ----------
def blocked_power(theta):
    """Closed form of int x n(x)/(1+x^2) dx."""
    z = 1.0 / (2 * PI * theta)
    return 0.5 * (np.log(z) - 0.5 / z - digamma(z))


def heat_formula(n_ch, th_node, th_res):
    free = PI**2 / 6 * (th_node**2 - th_res**2)
    return n_ch * free - (blocked_power(th_node) - blocked_power(th_res))


# ---------- numerical tools ----------
def piecewise_quad(func, upper):
    edges = np.concatenate(([0.0], np.geomspace(1e-6, upper, 14)))
    return sum(quad(func, lo, hi, epsabs=1e-13, epsrel=1e-10)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


def lost_fraction(theta):
    """Differential heat conductance lost, in heat quanta."""
    def integrand(y):
        return (0.5 * y / np.sinh(0.5 * y))**2 / (1 + (theta * y)**2)
    return 3 / PI**2 * piecewise_quad(integrand, 60.0)


def bose(x, theta):
    return 1.0 / np.expm1(x / theta)


def legendre_grid(upper, points):
    nodes, weights = np.polynomial.legendre.leggauss(points)
    return 0.5 * upper * (nodes + 1), 0.5 * upper * weights


# ---------- microscopic transport of charge on chiral lines ----------
# Each line is: incoming lead | node | outgoing lead. Per time step all charge
# moves one cell; the node potential Q/C acts only at the two node edges.
LEAD = 4


def propagate(n_ch, kappa, steps, source=None, feed=None):
    """kappa = dt/(R_K C). Returns charge in the outgoing leads at the end."""
    first = LEAD
    end = LEAD + steps + 10
    q = np.zeros((n_ch, end + steps + 10))
    if source == "lead":
        q[0, first - 3] = 1.0
    if source == "node":
        q[0, end - 3] = 1.0       # packet about to leave the node
        q[0, first + 5] = -1.0    # deep neutralising charge, never leaves
    for _ in range(steps):
        kick = 0.5 * kappa * q[:, first:end].sum()
        q[:, first - 1:first + 1] -= kick
        q[:, end - 1:end + 1] += kick
        q[:, 1:] = q[:, :-1].copy()
        q[:, 0] = 0.0 if feed is None else feed
    return q[:, end:end + steps]


EPS = 1.0 / 400                   # time step over tau
STEPS = 4800                      # twelve relaxation times


def amplitudes(outgoing, x):
    """Fourier transform of the impulse response, at w tau = x."""
    delay = STEPS - np.arange(STEPS) - 3.0
    return outgoing @ np.exp(1j * EPS * np.outer(delay, x))


# Test 1: fermion heat flux and current noise of one free channel (kT = 1)
fermion_heat = 2 * quad(lambda e: e * expit(-e), 0, 60)[0]
w_grid, w_wt = legendre_grid(45.0, 80)
e_grid = np.linspace(-50, 100, 3001)
noise = np.array([np.sum(expit(-e_grid) * expit(e_grid - w)) for w in w_grid])
noise *= e_grid[1] - e_grid[0]
assert np.allclose(noise, w_grid / np.expm1(w_grid), atol=1e-9)
noise_heat = np.sum(w_wt * noise)
assert abs(fermion_heat - PI**2 / 6) < 1e-8
assert abs(noise_heat - fermion_heat) < 1e-7

# Test 2: closed form and both temperature limits
for th in (0.05, 1.0, 20.0):
    direct = piecewise_quad(lambda x: x * bose(x, th) / (1 + x * x), 60 * th)
    assert abs(direct / blocked_power(th) - 1) < 1e-6
assert abs(lost_fraction(0.01) - (1 - 0.8 * PI**2 * 1e-4)) < 1e-5
assert abs(lost_fraction(200.0) * 2 * PI * 200 / 3 - 1) < 0.01

# Test 3: scattering amplitudes and heat from the microscopic transport.
# The time step gives a first-order relative error of about EPS = 0.0025.
sim_heat = {}
x_test = np.array([0.0, 0.1, 0.5, 1.0, 3.0, 8.0])
responses = {}
for n_ch in (1, 2, 3, 5):
    from_lead = propagate(n_ch, EPS / n_ch, STEPS, source="lead")
    from_node = propagate(n_ch, EPS / n_ch, STEPS, source="node")
    responses[n_ch] = (from_lead, from_node)
    s_lead = amplitudes(from_lead, x_test)
    s_node = amplitudes(from_node, x_test)
    a = 1 / (n_ch * (1 - 1j * x_test))
    own = np.zeros((n_ch, 1))
    own[0] = 1.0
    assert np.max(abs(s_lead - a)) < 2e-3
    assert np.max(abs(s_node - (own - a))) < 2e-3
    total = np.sum(abs(s_lead)**2 + abs(s_node)**2, axis=0)
    assert np.max(abs(total - 1)) < 4e-3
    # noise weight of (outgoing - incoming) current; for N > 1 it sets the
    # power law of weak contact reflection
    weight = np.sum(abs(s_lead[:, 0] - own[:, 0])**2 + abs(s_node[:, 0])**2)
    assert abs(weight - 2 * (1 - 1 / n_ch)) < 1e-3
    for th_n, th_0 in ((0.06, 0.03), (2.0, 1.0)):
        x, wt = legendre_grid(40 * th_n, 200)
        passed = n_ch * np.sum(abs(amplitudes(from_node, x))**2, axis=0)
        heat = np.sum(wt * x * passed * (bose(x, th_n) - bose(x, th_0)))
        assert abs(heat / heat_formula(n_ch, th_n, th_0) - 1) < 5e-3
        quantum = PI**2 / 6 * (th_n**2 - th_0**2)
        sim_heat[n_ch, th_n] = heat / quantum

# Test 4: heat passing from L to R through a node in heat balance
N, N_L, N_R = 3, 1, 2
th_L, th_R = 0.8, 0.4
x, wt = legendre_grid(40 * th_L, 300)
p_lead = np.sum(abs(amplitudes(responses[N][0], x))**2, axis=0) / N
p_node = np.sum(abs(amplitudes(responses[N][1], x))**2, axis=0)
occ_in = N_L * bose(x, th_L) + N_R * bose(x, th_R)


def outgoing_power(th_node):
    return np.sum(wt * x * (p_lead * occ_in + p_node * bose(x, th_node)))


power_in = np.sum(wt * x * occ_in)
th_bal = brentq(lambda t: N * outgoing_power(t) - power_in, th_R, th_L)
heat_LR = N_L * (np.sum(wt * x * bose(x, th_L)) - outgoing_power(th_bal))
heat_LR_free = N_L * N_R / N * PI**2 / 6 * (th_L**2 - th_R**2)
pass_ratio = heat_LR / heat_LR_free
assert abs(pass_ratio - 1) < 5e-3

# Test 5: dc conductance and Joule power for two capacitances
feed = np.array([1.0, 0.0, 0.0])
dc_values = []
for kappa in (1 / 60, 1 / 600):
    currents = propagate(N, kappa, 4500, feed=feed)[:, 5]
    g_dc = currents[N_L:].sum()
    dc_values.append(g_dc)
    assert abs(g_dc - N_L * N_R / N) < 1e-6
    joule = 0.5 * (np.sum(feed**2) - np.sum(currents**2))
    assert abs(joule - 0.5 * g_dc) < 1e-6

# ---------- worked example, SI units ----------
h, hbar, k, e = const.h, const.hbar, const.k, const.e
R_K = h / e**2
C, T0, V = 3e-15, 0.010, 3e-6
tau = R_K * C / N
E_C = e**2 / (2 * C)
T_tau = hbar / (k * tau)
assert abs(k * T_tau / (N * E_C / PI) - 1) < 1e-9
G = N_L * N_R / N / R_K
P_J = 0.5 * G * V**2
half_quantum = PI**2 * k**2 / (6 * h)
unit = hbar / (2 * PI * tau**2)


def node_loss(T):
    return unit * heat_formula(N, T / T_tau, T0 / T_tau)


T_full = brentq(lambda T: node_loss(T) - P_J, T0, 0.2)
T_law = np.sqrt(T0**2 + P_J / ((N - 1) * half_quantum))
T_free = np.sqrt(T0**2 + P_J / (N * half_quantum))
assert abs(T_full / T_law - 1) < 0.01 and T_free < T_full
lost_here = N - P_J / (half_quantum * (T_full**2 - T0**2))

# neglected effects, from rough material values
sigma_ph, volume, dos = 2e9, 2e-18, 1e47
reflection, field, mass = 1e-3, 4.0, 0.067 * const.m_e
P_ph = sigma_ph * volume * (T_full**5 - T0**5)
T_ph = brentq(lambda T: node_loss(T) + sigma_ph * volume * (T**5 - T0**5)
              - P_J, T0, 0.2)
spacing = 1 / (dos * volume)
dwell = h / (N * spacing)
heat_cap = PI**2 * k**2 * T_full / (3 * spacing)
refl_eff = reflection * (T_tau / T0)**(2 / N)
gap = hbar * e * field / mass

print("TESTS")
print(f"free channel heat, fermions: {fermion_heat:.6f} (kT)^2/h")
print(f"free channel heat, noise:    {noise_heat:.6f} (kT)^2/h")
print("simulated node heat, in free-channel units")
print(" (cold: kT tau/hbar = 0.06 and 0.03; hot: 2 and 1)")
for n_ch in (1, 2, 3, 5):
    print(f"  N={n_ch}: cold {sim_heat[n_ch, 0.06]:.4f},"
          f" hot {sim_heat[n_ch, 2.0]:.4f}")
print(f"L-to-R heat, simulated/free: {pass_ratio:.4f}")
print(f"dc conductance, small C: {dc_values[0]:.6f} e^2/h")
print(f"dc conductance, 10x C:   {dc_values[1]:.6f} e^2/h")
print("EXAMPLE")
print(f"channels N, N_L, N_R: {N}, {N_L}, {N_R}")
print(f"capacitance C: {C*1e15:.1f} fF")
print(f"reservoir temperature T0: {T0*1e3:.1f} mK")
print(f"bias V: {V*1e6:.1f} uV")
print(f"R_K: {R_K:.1f} ohm")
print(f"charging energy E_C: {E_C/e*1e6:.2f} ueV = {E_C/k*1e3:.0f} mK")
print(f"charge relaxation time tau: {tau*1e12:.2f} ps")
print(f"crossover hbar/(k tau): {T_tau*1e3:.1f} mK")
print(f"conductance G: {G*1e6:.3f} uS")
print(f"current: {G*V*1e12:.2f} pA")
print(f"Joule power into node: {P_J*1e18:.2f} aW")
print(f"pi^2 k^2/(6h): {half_quantum*1e12:.4f} pW/K^2")
print(f"heat quantum at T0: {2*half_quantum*T0*1e15:.3f} fW/K")
print(f"node temperature, full formula: {T_full*1e3:.3f} mK")
print(f"node temperature, N-1 law: {T_law*1e3:.3f} mK")
print(f"node temperature, no charging energy: {T_free*1e3:.3f} mK")
print(f"channels' worth of heat blocked here: {lost_here:.4f}")
print("differential loss in heat quanta")
for T in (0.01, 0.03, 0.1, 0.3, 1.0, 3.0):
    print(f"  T = {T*1e3:.0f} mK: {lost_fraction(T/T_tau):.4f}")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"phonon coupling: {sigma_ph:.0e} W/(m^3 K^5)")
print(f"node volume: {volume*1e18:.1f} um^3")
print(f"density of states: {dos:.0e} 1/(J m^3)")
print(f"phonon cooling: {P_ph*1e18:.2f} aW = {100*P_ph/P_J:.1f} % of Joule")
print(f"node temperature with phonons: {T_ph*1e3:.3f} mK")
print(f"contact reflection, bare: {reflection:.0e}")
print(f"contact reflection at T0, zero bias, estimate: {refl_eff:.1e}")
print(f"node level spacing/k: {spacing/k*1e6:.2f} uK")
print(f"dwell time: {dwell*1e6:.0f} us")
print(f"rms temperature fluctuation: {100*np.sqrt(k/heat_cap):.2f} %")
print(f"C over quantum capacitance: {C*spacing/e**2:.1e}")
print(f"cyclotron gap at {field:.0f} T: {gap/e*1e3:.2f} meV"
      f" = {gap/(k*T_full):.0f} kT")
print("every check passed")
```

Output:

```
TESTS
free channel heat, fermions: 1.644934 (kT)^2/h
free channel heat, noise:    1.644934 (kT)^2/h
simulated node heat, in free-channel units
 (cold: kT tau/hbar = 0.06 and 0.03; hot: 2 and 1)
  N=1: cold 0.0166, hot 0.7404
  N=2: cold 1.0166, hot 1.7404
  N=3: cold 2.0166, hot 2.7404
  N=5: cold 4.0166, hot 4.7404
L-to-R heat, simulated/free: 1.0000
dc conductance, small C: 0.666667 e^2/h
dc conductance, 10x C:   0.666667 e^2/h
EXAMPLE
channels N, N_L, N_R: 3, 1, 2
capacitance C: 3.0 fF
reservoir temperature T0: 10.0 mK
bias V: 3.0 uV
R_K: 25812.8 ohm
charging energy E_C: 26.70 ueV = 310 mK
charge relaxation time tau: 25.81 ps
crossover hbar/(k tau): 295.9 mK
conductance G: 25.827 uS
current: 77.48 pA
Joule power into node: 116.22 aW
pi^2 k^2/(6h): 0.4732 pW/K^2
heat quantum at T0: 9.464 fW/K
node temperature, full formula: 14.898 mK
node temperature, N-1 law: 14.926 mK
node temperature, no charging energy: 13.486 mK
channels' worth of heat blocked here: 0.9862
differential loss in heat quanta
  T = 10 mK: 0.9913
  T = 30 mK: 0.9348
  T = 100 mK: 0.6834
  T = 300 mK: 0.3541
  T = 1000 mK: 0.1289
  T = 3000 mK: 0.0457
NEGLECTED EFFECTS (rough inputs)
phonon coupling: 2e+09 W/(m^3 K^5)
node volume: 2.0 um^3
density of states: 1e+47 1/(J m^3)
phonon cooling: 2.54 aW = 2.2 % of Joule
node temperature with phonons: 14.812 mK
contact reflection, bare: 1e-03
contact reflection at T0, zero bias, estimate: 9.6e-03
node level spacing/k: 0.36 uK
dwell time: 44 us
rms temperature fluctuation: 0.27 %
C over quantum capacitance: 5.8e-07
cyclotron gap at 4 T: 6.91 meV = 5383 kT
every check passed
```
